# Mean ion impact energy in uniform-field and linear-field collisional sheaths: verification in Python

```python
"""
Mean impact energy of ions crossing a sheath with charge-exchange collisions.

Result under test, with a = thickness / mean free path and energies in units
of (charge x sheath voltage):
    uniform field:  mean = (1 - exp(-a)) / a
    linear field:   mean = 2 (a - 1 + exp(-a)) / a**2
    ratio linear/uniform = 1 + coth(a/2) - 2/a, rising from 1 towards 2.
Position y = x / thickness runs from 0 (plasma edge) to 1 (wall).
A scaled field f(y) = E * thickness / voltage has unit integral over y.
Ions start at rest after every charge exchange; the gas is cold.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def mean_uniform(a):
    return -np.expm1(-a) / a


def mean_linear(a):
    return 2 * (a + np.expm1(-a)) / a**2


def ratio_formula(a):
    return 1 + 1 / np.tanh(a / 2) - 2 / a


def uniform_field(y):
    return 1.0 + 0.0 * y


def linear_field(y):
    return 2.0 * y


def child_field(y):
    return (5 / 3) * np.abs(y)**(2 / 3)


def mean_by_definition(field, a):
    """Average potential drop over the place of the last collision."""
    def drop(y):
        return quad(field, y, 1)[0]
    collided = quad(lambda y: drop(y) * a * np.exp(-a * (1 - y)), 0, 1)[0]
    return collided + np.exp(-a) * drop(0)


def mean_by_field(field, a):
    """Field weighted by the chance of reaching the wall uncollided."""
    top = min(a, 60.0)
    return quad(lambda u: field(1 - u / a) * np.exp(-u), 0, top,
                limit=200)[0] / a


def last_collision_positions(a, count, rng):
    """Follow ions forward from the edge through successive free flights."""
    position = np.zeros(count)
    moving = np.arange(count)
    while moving.size:
        trial = position[moving] + rng.exponential(1 / a, moving.size)
        inside = trial < 1
        moving = moving[inside]
        position[moving] = trial[inside]
    return position


# ---- physical input of the example (cross-sections are rough values) ----
voltage = 200.0                    # V
thickness = 3.0e-3                 # m
pressure_mtorr = 200.0
gas_temperature = 300.0            # K
sigma_cx = 5.0e-19                 # m^2, charge exchange
sigma_elastic = 1.5e-19            # m^2, isotropic elastic scattering
electron_temperature = 3.0         # eV
secondary_yield = 0.1              # electrons per ion
sigma_ionization = 2.5e-20         # m^2, electrons of 100 to 200 eV
sigma_exponent = 0.1               # sigma_cx falls as energy**(-exponent)
reference_energy = 20.0            # eV, where sigma_cx has its stated value
ion_mass = 39.95 * const.atomic_mass

gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * sigma_cx)
a_example = thickness / free_path

# ---- tests of the two means ----
rng = np.random.default_rng(12345)
for a in (0.5, 3.0, a_example):
    for field, formula in ((uniform_field, mean_uniform),
                           (linear_field, mean_linear)):
        assert abs(mean_by_definition(field, a) / formula(a) - 1) < 1e-7
        assert abs(mean_by_field(field, a) / formula(a) - 1) < 1e-7
    last = last_collision_positions(a, 200000, rng)
    flight_uniform = np.mean(1 - last)
    flight_linear = np.mean(1 - last**2)
    # sampling error is about 0.2 percent
    assert abs(flight_uniform / mean_uniform(a) - 1) < 0.01
    assert abs(flight_linear / mean_linear(a) - 1) < 0.01

# ---- limits by symbolic integration, monotonic rise by quadrature ----
A, u = sp.symbols("A u", positive=True)
sym_uniform = sp.integrate(sp.exp(-A * u), (u, 0, 1))
sym_linear = sp.integrate(sp.expand(2 * (1 - u) * sp.exp(-A * u)), (u, 0, 1))
sym_ratio = sp.simplify(sym_linear / sym_uniform)
assert sp.limit(sym_ratio, A, sp.oo) == 2
assert sp.limit(sym_ratio, A, 0) == 1
assert sp.limit((sym_ratio - 1) / A, A, 0) == sp.Rational(1, 6)
grid = np.geomspace(0.05, 500, 40)
quad_ratio = np.array([mean_by_field(linear_field, a)
                       / mean_by_field(uniform_field, a) for a in grid])
assert np.all(np.diff(quad_ratio) > 0) and quad_ratio[-1] < 2
assert np.allclose(quad_ratio, ratio_formula(grid), rtol=1e-7)
assert abs(grid[-1] * (2 - quad_ratio[-1]) - 2) < 1e-4

# ---- the wall field alone sets the strongly collisional mean ----
a_large = 5000.0
for power in (2 / 3, 1.0, 2.0):
    value = a_large * mean_by_field(
        lambda y: (power + 1) * np.abs(y)**power, a_large)
    assert abs(value - (power + 1)) < 2e-3


def wavy_field(y):
    """Non-uniform, but with the wall value of the uniform field."""
    return 1 + np.sin(2 * np.pi * y)


assert abs(quad(wavy_field, 0, 1)[0] - 1) < 1e-10
wavy_limit = a_large * mean_by_field(wavy_field, a_large)
assert abs(wavy_limit - 1) < 2e-3

# ---- self-consistent collisional sheath in the local-field limit ----
wall_child = 5 * voltage / (3 * thickness)
current = ((2 / 3) * const.epsilon_0 * wall_child**1.5 / thickness
           * np.sqrt(2 * const.e * free_path / (np.pi * ion_mass)))
# Mean inverse speed over flights t**2 free paths long (smooth integrand).
inverse_speed = quad(lambda t: 2 * np.exp(-t * t), 0, 10)[0]


def drift_speed(field):
    speed_one_path = np.sqrt(2 * const.e * field * free_path / ion_mass)
    return speed_one_path / inverse_speed


def length_per_field(field):
    return const.epsilon_0 * drift_speed(field) / current


child_length = quad(length_per_field, 0, wall_child)[0]
child_voltage = quad(lambda e: e * length_per_field(e), 0, wall_child)[0]
assert abs(child_length / thickness - 1) < 1e-6
assert abs(child_voltage / voltage - 1) < 1e-6
bohm_speed = np.sqrt(const.e * electron_temperature / ion_mass)
edge_density = current / (const.e * bohm_speed)
child_mean = mean_by_field(child_field, a_example)


# ---- time-stepped simulation in three dimensions ----
def simulate(linear, elastic_share, exponent, seed, count=10000, dt=0.005):
    """Speeds in sqrt(2 e V / M), so energy / (e V) is speed squared."""
    gen = np.random.default_rng(seed)
    x = np.zeros(count)
    w = np.zeros((3, count))
    w[0] = np.sqrt(0.5 * electron_temperature / voltage)
    energies, angles = [], []
    wall_value = 2.0 if linear else 1.0
    for _ in range(20000):
        w[0] += 0.25 * dt * (2 * x if linear else 1.0)
        path = np.sqrt(np.sum(w * w, axis=0)) * dt
        x += w[0] * dt
        back = x < 0
        if back.any():
            x[back] *= -1
            w[0, back] = np.abs(w[0, back])
        w[0] += 0.25 * dt * (2 * x if linear else 1.0)
        energy = np.sum(w * w, axis=0)
        hit = x >= 1
        if hit.any():
            energies.append(energy[hit] - wall_value * (x[hit] - 1))
            side = np.hypot(w[1, hit], w[2, hit])
            angles.append(np.degrees(np.arctan2(side, w[0, hit])))
            keep = ~hit
            x, w = x[keep], w[:, keep]
            path, energy = path[keep], energy[keep]
            if x.size == 0:
                break
        exchange = a_example * path
        if exponent:
            scaled = np.maximum(energy * voltage, 0.1) / reference_energy
            exchange = exchange * scaled**(-exponent)
        scatter = a_example * elastic_share * path
        total = exchange + scatter
        chosen = np.flatnonzero(gen.random(x.size) < -np.expm1(-total))
        if chosen.size:
            is_cx = (gen.random(chosen.size) * total[chosen]
                     < exchange[chosen])
            w[:, chosen[is_cx]] = 0.0
            soft = chosen[~is_cx]
            if soft.size:
                direction = gen.normal(size=(3, soft.size))
                direction /= np.sqrt(np.sum(direction**2, axis=0))
                speed = np.sqrt(energy[soft])
                w[:, soft] = 0.5 * (w[:, soft] + speed * direction)
    energies = np.concatenate(energies)
    assert energies.size == count
    error = energies.std() / np.sqrt(count)
    return energies.mean(), error, np.concatenate(angles).mean()


share = sigma_elastic / sigma_cx
base_u = simulate(False, 0.0, 0.0, 1)
base_l = simulate(True, 0.0, 0.0, 2)
elastic_u = simulate(False, share, 0.0, 3)
elastic_l = simulate(True, share, 0.0, 4)
slope_u = simulate(False, 0.0, sigma_exponent, 5)
slope_l = simulate(True, 0.0, sigma_exponent, 6)
# sampling error about 1 percent, time-step error about 1 percent
assert abs(base_u[0] / mean_uniform(a_example) - 1) < 0.05
assert abs(base_l[0] / mean_linear(a_example) - 1) < 0.05
assert elastic_u[0] < base_u[0] and elastic_l[0] < base_l[0]
assert slope_l[0] / slope_u[0] > base_l[0] / base_u[0]

# ---- remaining sizes ----
a_target = brentq(lambda a: ratio_formula(a) - 1.9, 1, 100)
pressure_target = pressure_mtorr * a_target / a_example
a_hot = a_example * gas_temperature / 400.0
thermal = 1.5 * const.k * gas_temperature / const.e
entry = 0.5 * electron_temperature * np.exp(-a_example)
ionizations = gas_density * sigma_ionization * thickness
feedback = secondary_yield * np.expm1(ionizations)
assert feedback < 1
energy_u = voltage * mean_uniform(a_example)
energy_l = voltage * mean_linear(a_example)

print(f"sheath voltage: {voltage:.0f} V")
print(f"sheath thickness: {thickness*1e3:.1f} mm")
print(f"argon pressure: {pressure_mtorr:.0f} mTorr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"charge-exchange cross-section (rough): {sigma_cx:.1e} m^2")
print(f"gas density: {gas_density:.3e} m^-3")
print(f"mean free path: {free_path*1e3:.4f} mm")
print(f"a = thickness / mean free path: {a_example:.3f}")
print(f"uncollided fraction exp(-a): {np.exp(-a_example):.2e}")
print(f"wall field, uniform: {voltage/thickness/100:.1f} V/cm")
print(f"wall field, linear: {2*voltage/thickness/100:.1f} V/cm")
print(f"mean energy, uniform: {energy_u:.2f} eV")
print(f"mean energy, linear: {energy_l:.2f} eV")
print(f"ratio linear/uniform: {energy_l/energy_u:.4f}")
print(f"wall-field estimate, uniform: {voltage/a_example:.2f} eV")
print(f"wall-field estimate, linear: {2*voltage/a_example:.2f} eV")
for a in (0.1, 1.0, 10.0, 100.0):
    print(f"ratio at a = {a:g}: {ratio_formula(a):.4f}")
print(f"a for ratio 1.9: {a_target:.2f}")
print(f"pressure for ratio 1.9: {pressure_target:.0f} mTorr")
print(f"wavy field, a = {a_large:.0f}, ratio to uniform: {wavy_limit:.4f}")
print(f"x^(2/3) field, mean energy: {voltage*child_mean:.2f} eV")
print(f"x^(2/3) field, ratio to uniform: "
      f"{child_mean/mean_uniform(a_example):.4f}")
print(f"x^(2/3) sheath, current density: {current*0.1:.4f} mA/cm2")
print(f"assumed electron temperature: {electron_temperature:.1f} eV")
print(f"edge density at Bohm speed: {edge_density*1e-6:.2e} cm^-3")
print(f"elastic cross-section (rough): {sigma_elastic:.1e} m^2")
for label, low, high in (("charge exchange only", base_u, base_l),
                         ("with elastic", elastic_u, elastic_l),
                         ("falling cross-section", slope_u, slope_l)):
    spread = high[0] / low[0] * np.hypot(low[1] / low[0], high[1] / high[0])
    print(f"simulated, {label}, uniform: {voltage*low[0]:.1f} "
          f"+- {voltage*low[1]:.1f} eV")
    print(f"simulated, {label}, linear: {voltage*high[0]:.1f} "
          f"+- {voltage*high[1]:.1f} eV")
    print(f"simulated, {label}, ratio: {high[0]/low[0]:.2f} +- {spread:.2f}")
print(f"mean impact angle with elastic, linear: {elastic_l[2]:.1f} deg")
print(f"cross-section exponent (rough): {-sigma_exponent:.1f}")
print(f"cross-section reference energy: {reference_energy:.0f} eV")
print(f"ratio at 400 K, same pressure: {ratio_formula(a_hot):.4f}")
print(f"thermal energy of newborn ion: {thermal:.3f} eV")
print(f"entry energy reaching wall, average: {entry:.1e} eV")
print(f"electron ionization cross-section (rough): "
      f"{sigma_ionization:.1e} m^2")
print(f"secondary electrons per ion (rough): {secondary_yield:.1f}")
print(f"ionizations per secondary electron: {ionizations:.2f}")
print(f"new ions per arriving ion (breakdown at 1): {feedback:.3f}")
print("done: every assertion held")
```

Running it gives:

```
sheath voltage: 200 V
sheath thickness: 3.0 mm
argon pressure: 200 mTorr
gas temperature: 300 K
charge-exchange cross-section (rough): 5.0e-19 m^2
gas density: 6.438e+21 m^-3
mean free path: 0.3107 mm
a = thickness / mean free path: 9.656
uncollided fraction exp(-a): 6.40e-05
wall field, uniform: 666.7 V/cm
wall field, linear: 1333.3 V/cm
mean energy, uniform: 20.71 eV
mean energy, linear: 37.13 eV
ratio linear/uniform: 1.7930
wall-field estimate, uniform: 20.71 eV
wall-field estimate, linear: 41.42 eV
ratio at a = 0.1: 1.0167
ratio at a = 1: 1.1640
ratio at a = 10: 1.8001
ratio at a = 100: 1.9800
a for ratio 1.9: 20.00
pressure for ratio 1.9: 414 mTorr
wavy field, a = 5000, ratio to uniform: 0.9987
x^(2/3) field, mean energy: 32.04 eV
x^(2/3) field, ratio to uniform: 1.5470
x^(2/3) sheath, current density: 0.1593 mA/cm2
assumed electron temperature: 3.0 eV
edge density at Bohm speed: 3.69e+09 cm^-3
elastic cross-section (rough): 1.5e-19 m^2
simulated, charge exchange only, uniform: 20.9 +- 0.2 eV
simulated, charge exchange only, linear: 37.6 +- 0.3 eV
simulated, charge exchange only, ratio: 1.80 +- 0.02
simulated, with elastic, uniform: 17.5 +- 0.2 eV
simulated, with elastic, linear: 32.3 +- 0.3 eV
simulated, with elastic, ratio: 1.84 +- 0.02
simulated, falling cross-section, uniform: 22.1 +- 0.2 eV
simulated, falling cross-section, linear: 40.2 +- 0.4 eV
simulated, falling cross-section, ratio: 1.82 +- 0.03
mean impact angle with elastic, linear: 4.2 deg
cross-section exponent (rough): -0.1
cross-section reference energy: 20 eV
ratio at 400 K, same pressure: 1.7253
thermal energy of newborn ion: 0.039 eV
entry energy reaching wall, average: 9.6e-05 eV
electron ionization cross-section (rough): 2.5e-20 m^2
secondary electrons per ion (rough): 0.1
ionizations per secondary electron: 0.48
new ions per arriving ion (breakdown at 1): 0.062
done: every assertion held
```
